# How a 10 Percent Interfacial-Energy Error Changes a Nucleation Rate: a numerical check

```python
"""Sensitivity of classical nucleation rates to errors in their inputs.

Result under test: the work W(r) = 4 pi r^2 gamma - (4 pi/3) r^3 g has the
barrier W* = 16 pi gamma^3 / (3 g^2). With B = W*/kT and relative errors
eps in gamma and eta in g, the rate J changes by
    log10(J'/J) = -(B/ln 10) * ((1+eps)^3/(1+eta)^2 - 1)
at fixed temperature and prefactor.
gamma: interfacial free energy per area; g: driving force per volume.
Internal units: energy kT, length nm. A decade is a factor 10 in rate.
The rate is also found from balance equations for clusters of n molecules,
with W(n)/kT = a n^(2/3) - s n and attachment rate n^(2/3), in units of
the monomer attachment rate, at fixed monomer concentration 1.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq, minimize_scalar

LN10 = np.log(10.0)
SPHERE = (4 * np.pi, 4 * np.pi / 3)
CUBE = (6.0, 1.0)


def numerical_maximum(gamma, g, shape=SPHERE):
    """Size and height of the barrier, by direct maximization of the work."""
    area_c, volume_c = shape
    zero_work_size = area_c * gamma / (volume_c * g)
    found = minimize_scalar(
        lambda size: -(area_c * gamma * size**2 - volume_c * g * size**3),
        bounds=(0.0, zero_work_size), method="bounded",
        options={"xatol": 1e-10})
    return found.x, -found.fun


def decades_formula(barrier, eps, eta):
    return -barrier / LN10 * ((1 + eps)**3 / (1 + eta)**2 - 1)


def steady_rate(a, s, largest=1000):
    """Steady flux by elimination in the cluster balance equations.

    Monomers are held at concentration 1; clusters above 'largest' are removed.
    """
    n = np.arange(largest + 1, dtype=float)
    work = a * n**(2 / 3) - s * n
    gain = n**(2 / 3)
    loss = np.zeros(largest + 1)
    loss[2:] = gain[1:-1] * np.exp(work[2:] - work[1:-1])
    source = gain[1]
    diagonal = gain[2] + loss[2]
    for k in range(3, largest + 1):
        source = gain[k - 1] * source / diagonal
        diagonal = gain[k] + loss[k] - loss[k] * gain[k - 1] / diagonal
    return gain[largest] * source / diagonal


def flux_sum_rate(a, s, largest=1000):
    """Rate as the inverse of the summed resistances 1/(f_n c_n)."""
    n = np.arange(1, largest + 1, dtype=float)
    work = a * n**(2 / 3) - s * n
    concentration = np.exp(-(work - work[0]))
    return 1 / np.sum(1 / (n**(2 / 3) * concentration))


# Model parameters
temperature = 300.0
gamma_si = 0.050             # J/m^2
molecular_volume = 0.03      # nm^3
B = 50.0                     # barrier in kT
error = 0.10

kT = const.k * temperature
kT_meV = 1000 * kT / const.e
gamma = gamma_si * 1e-18 / kT
g = np.sqrt(16 * np.pi * gamma**3 / (3 * B))

# Barrier and critical radius, for a sphere and for a cube
radius, barrier = numerical_maximum(gamma, g)
assert abs(barrier / B - 1) < 1e-9
assert abs(radius / (2 * gamma / g) - 1) < 1e-5
for shape in (SPHERE, CUBE):
    general = 4 * shape[0]**3 * gamma**3 / (27 * shape[1]**2 * g**2)
    assert abs(numerical_maximum(gamma, g, shape)[1] / general - 1) < 1e-9

# Decades from numerical barriers against the error formula
cases = {
    "gamma +10%": (error, 0.0),
    "gamma -10%": (-error, 0.0),
    "g +10%": (0.0, error),
    "g -10%": (0.0, -error),
    "gamma +10%, g -10%": (error, -error),
}
decades = {}
for label, (eps, eta) in cases.items():
    changed = numerical_maximum(gamma * (1 + eps), g * (1 + eta))[1]
    decades[label] = -(changed - barrier) / LN10
    assert abs(decades[label] - decades_formula(B, eps, eta)) < 1e-7
assert round(-decades["gamma +10%"]) == 7
linear_decades = -3 * error * B / LN10
small = 1e-4
for eps, eta in ((small, 0.0), (0.0, small)):
    changed = numerical_maximum(gamma * (1 + eps), g * (1 + eta))[1]
    slope = -(changed - barrier) / LN10 / small
    expected = -B * (3 * eps - 2 * eta) / LN10 / small
    assert abs(slope / expected - 1) < 1e-3

# Slopes of the barrier are the area and minus the volume of the nucleus
area = 4 * np.pi * radius**2
volume = 4 * np.pi * radius**3 / 3
h = 1e-3
slope_gamma = (numerical_maximum(gamma * (1 + h), g)[1]
               - numerical_maximum(gamma * (1 - h), g)[1]) / (2 * h * gamma)
slope_g = (numerical_maximum(gamma, g * (1 + h))[1]
           - numerical_maximum(gamma, g * (1 - h))[1]) / (2 * h * g)
assert abs(slope_gamma / area - 1) < 1e-4
assert abs(slope_g / (-volume) - 1) < 1e-4

# Full cluster kinetics against the summed and the expanded rate
a = gamma * (36 * np.pi * molecular_volume**2)**(1 / 3)
s = g * molecular_volume
n_star = volume / molecular_volume
zeldovich = np.sqrt(B / (3 * np.pi)) / n_star
rate = steady_rate(a, s)
rate_expanded = n_star**(2 / 3) * zeldovich * np.exp(a - s - B)
assert abs(rate / flux_sum_rate(a, s) - 1) < 1e-8
# the expansion about the critical size leaves a relative error of order 1/B
assert abs(rate / rate_expanded - 1) < 0.01

rate_gamma = steady_rate(a * (1 + error), s)
kinetic_decades = np.log10(rate_gamma / rate)
prefactor_decades = 0.5 * np.log10(1 + error)
monomer_decades = a * error / LN10
predicted = (decades_formula(B, error, 0.0)
             + prefactor_decades + monomer_decades)
# tolerance is ten times smaller than the prefactor term being tested
assert abs(kinetic_decades - predicted) < 0.002
kinetic_g = np.log10(steady_rate(a, s * (1 - error)) / rate)
predicted_g = decades_formula(B, 0.0, -error) + s * error / LN10
assert abs(kinetic_g - predicted_g) < 0.002

# Error in gamma that costs one decade
one_decade = brentq(
    lambda e: numerical_maximum(gamma * (1 + e), g)[1] - barrier - LN10,
    0.0, 0.1)
assert abs(one_decade - ((1 + LN10 / B)**(1 / 3) - 1)) < 1e-8

# Energy error per molecular area of interface
cell = molecular_volume**(2 / 3)
cell_error = error * gamma * cell * kT_meV
hartree_meV = 1000 * const.value("Hartree energy in eV")
kcal_meV = 1000 * const.calorie * 1000 / const.N_A / const.e
cells = area / cell
slow_factor = 10**(-decades["gamma +10%"])

print(f"temperature: {temperature:.0f} K")
print(f"thermal energy kT: {kT_meV:.2f} meV")
print(f"interfacial free energy gamma: {1000 * gamma_si:.1f} mJ/m^2")
print(f"gamma in internal units: {gamma:.3f} kT/nm^2")
print(f"molecular volume: {molecular_volume:.3f} nm^3")
print(f"driving force g: {g:.3f} kT/nm^3")
print(f"driving force per molecule s: {s:.4f} kT")
print(f"driving force per molecule: {s * kT_meV:.2f} meV")
print(f"barrier from maximization: {barrier:.4f} kT")
print(f"critical radius: {radius:.4f} nm")
print(f"critical area: {area:.3f} nm^2")
print(f"critical volume: {volume:.3f} nm^3")
print(f"molecules in critical nucleus: {n_star:.1f}")
for label, value in decades.items():
    print(f"log10 rate change, {label}: {value:.3f} decades")
print(f"linear estimate, gamma +10%: {linear_decades:.3f} decades")
print(f"barrier rise, gamma +10%: {-decades['gamma +10%'] * LN10:.3f} kT")
print(f"barrier fall, gamma -10%: {decades['gamma -10%'] * LN10:.3f} kT")
print(f"slowing factor, gamma +10%: {slow_factor:.3e}")
print(f"1 s waiting time becomes: {slow_factor / const.day:.0f} days")
print(f"surface coefficient a: {a:.4f} kT")
print(f"Zeldovich factor Z: {zeldovich:.5f}")
print(f"cluster rate / expanded rate: {rate / rate_expanded:.5f}")
print(f"prefactor term, gamma +10%: {prefactor_decades:+.4f} decades")
print(f"monomer term, gamma +10%: {monomer_decades:+.4f} decades")
print(f"sum of the three terms: {predicted:.4f} decades")
print(f"cluster kinetics, gamma +10%: {kinetic_decades:.4f} decades")
print(f"cluster kinetics, g -10%: {kinetic_g:.4f} decades")
print(f"gamma overestimate costing one decade: {100 * one_decade:.3f} %")
print(f"molecular area: {cell:.4f} nm^2")
print(f"molecular areas on critical nucleus: {cells:.1f}")
print(f"10% of gamma per molecular area: {cell_error:.3f} meV")
print(f"same in millihartree: {1000 * cell_error / hartree_meV:.4f} mEh")
print(f"first-order barrier error: {cells * cell_error / kT_meV:.3f} kT")
print(f"one-decade error per molecular area: "
      f"{one_decade / error * cell_error:.3f} meV")
print(f"1 kcal/mol: {kcal_meV:.2f} meV")
for other in (20.0, 80.0):
    print(f"gamma +10% at barrier {other:.0f} kT: "
          f"{decades_formula(other, error, 0.0):.3f} decades")
print("success")
```

Running it gives:

```
temperature: 300 K
thermal energy kT: 25.85 meV
interfacial free energy gamma: 50.0 mJ/m^2
gamma in internal units: 12.072 kT/nm^2
molecular volume: 0.030 nm^3
driving force g: 24.279 kT/nm^3
driving force per molecule s: 0.7284 kT
driving force per molecule: 18.83 meV
barrier from maximization: 50.0000 kT
critical radius: 0.9944 nm
critical area: 12.426 nm^2
critical volume: 4.119 nm^3
molecules in critical nucleus: 137.3
log10 rate change, gamma +10%: -7.188 decades
log10 rate change, gamma -10%: 5.885 decades
log10 rate change, g +10%: 3.769 decades
log10 rate change, g -10%: -5.094 decades
log10 rate change, gamma +10%, g -10%: -13.967 decades
linear estimate, gamma +10%: -6.514 decades
barrier rise, gamma +10%: 16.550 kT
barrier fall, gamma -10%: 13.550 kT
slowing factor, gamma +10%: 1.540e+07
1 s waiting time becomes: 178 days
surface coefficient a: 5.6363 kT
Zeldovich factor Z: 0.01678
cluster rate / expanded rate: 0.99717
prefactor term, gamma +10%: +0.0207 decades
monomer term, gamma +10%: +0.2448 decades
sum of the three terms: -6.9221 decades
cluster kinetics, gamma +10%: -6.9218 decades
cluster kinetics, g -10%: -5.0617 decades
gamma overestimate costing one decade: 1.512 %
molecular area: 0.0965 nm^2
molecular areas on critical nucleus: 128.7
10% of gamma per molecular area: 3.013 meV
same in millihartree: 0.1107 mEh
first-order barrier error: 15.000 kT
one-decade error per molecular area: 0.456 meV
1 kcal/mol: 43.36 meV
gamma +10% at barrier 20 kT: -2.875 decades
gamma +10% at barrier 80 kT: -11.500 decades
success
```
